Longitudinal and transverse optical frequencies from two permittivities

**Problem**

A cubic crystal of the rocksalt type has two atoms in its primitive cell. Its static relative permittivity is ε_s = 100. With the ions clamped, so that only the electrons respond, the relative permittivity is ε_∞ = 36. The lattice is harmonic and undamped, and there are no free carriers.

(a) Derive the relation between the long-wavelength longitudinal and transverse optical frequencies, ω_LO and ω_TO, and calculate their ratio.

(b) Take rough values suited to rocksalt-like crystalline GeTe, a parent compound of phase-change memory alloys: lattice constant 0.60 nm, atomic masses 72.6 u and 127.6 u, transverse phonon energy 10 meV. Find the longitudinal phonon energy and the magnitude of the Born effective charge, which is the dipole moment created per unit relative displacement at zero macroscopic field.

(c) Decide whether the ratio by itself measures the polarity of the bonds, and how far it applies to real GeTe.

**Solution**

**The model**

The algebra uses atomic units, with D = E + 4πP. In an optical vibration of long wavelength the two sublattices move against each other. Let u be their relative displacement, V the volume of the primitive cell and E the macroscopic electric field. For small u and E, the energy per cell is quadratic:

U = ½K u² − Z u E − V(ε_∞ − 1)E²/(8π).

Here K is the spring constant at zero macroscopic field. It includes the short-range forces and the local fields of neighbouring ions. Z is the Born effective charge. Cubic symmetry makes K, Z and ε_∞ independent of direction, so one component suffices.

The force on the relative coordinate is −∂U/∂u, and the dipole moment per cell is −∂U/∂E:

F = −K u + Z E,

P = Z u/V + (ε_∞ − 1)E/(4π).

The same Z appears in both because both come from one energy. A uniform field exerts no net force on a neutral cell, so the sublattices feel forces F and −F. Their accelerations are F/M₁ and −F/M₂, and the difference is

ü = F(1/M₁ + 1/M₂) = F/M, with M = M₁M₂/(M₁ + M₂).

Inserting P into the definition of D gives

D = E + 4πZu/V + (ε_∞ − 1)E = ε_∞E + 4πZu/V.

For clamped ions, u = 0 and D = ε_∞E, as required.

**The static permittivity**

In a constant field the ions settle where F = 0, so u = ZE/K. Then

D = [ε_∞ + 4πZ²/(VK)]E,

and therefore

ε_s − ε_∞ = 4πZ²/(VK).  (1)

The ionic contribution is large when the effective charge is large or when the lattice is soft.

**The transverse mode**

For a transverse wave of wavevector q and frequency ω, Maxwell's equations give c²q²E = ω²D. With the expression for D,

(c²q²/ω² − ε_∞)E = 4πZu/V.

The electric force ZE, compared with the spring force Ku, has the relative size

ZE/(Ku) = [4πZ²/(VK)]/(c²q²/ω² − ε_∞) = (ε_s − ε_∞)/(c²q²/ω² − ε_∞).

It is negligible when c²q²/ω² is much larger than ε_s. The wavevector must therefore be large compared with √ε_s ω/c, yet small compared with the zone boundary. In that range E may be set to zero, and M ü = −K u gives

ω_TO² = K/M.  (2)

**The longitudinal mode**

Without free charge, the divergence of D vanishes. For a plane wave this means q·D = 0. In a longitudinal wave D is parallel to q, so D itself is zero:

ε_∞E + 4πZu/V = 0,

E = −4πZu/(Vε_∞).

The electric force is then ZE = −4πZ²u/(Vε_∞). It opposes the displacement whatever the sign of Z and acts as a second spring:

M ω_LO² = K + 4πZ²/(Vε_∞).  (3)

The electrons screen this second spring, which is why ε_∞ stands in its denominator. By equation (1), 4πZ²/V = K(ε_s − ε_∞). Hence

M ω_LO² = K[1 + (ε_s − ε_∞)/ε_∞] = Kε_s/ε_∞.

Division by M ω_TO² = K gives the Lyddane–Sachs–Teller relation:

(ω_LO/ω_TO)² = ε_s/ε_∞.  (4)

For the given permittivities,

(ω_LO/ω_TO)² = 100/36 = 25/9,

ω_LO/ω_TO = √(25/9) = 5/3 ≈ 1.667.

Frequencies are positive, so the positive root is taken. The permittivity ratio, 2.78, is the ratio of the squared frequencies.

**Two checks**

The frequency-dependent permittivity gives the same result by another route. For a field oscillating at ω, the equation of motion reads −Mω²u = −Ku + ZE, so u = ZE/[M(ω_TO² − ω²)]. Inserting this into D and using equations (1) and (2) gives

ε(ω) = ε_∞ + (ε_s − ε_∞)ω_TO²/(ω_TO² − ω²).

A longitudinal mode has D = 0 with E ≠ 0, so ε(ω) = 0. Multiplying by ω_TO² − ω² leaves

ε_∞(ω_TO² − ω²) + (ε_s − ε_∞)ω_TO² = 0,

from which ε_∞ω² = ε_sω_TO², as before.

The second check is microscopic. A rocksalt lattice of polarizable point ions was treated by summing the dipole fields over the lattice. The vibration frequencies came from diagonalization, and the permittivities from the response to an external field. With parameters chosen for this example, the lattice gave permittivities 100.00 and 36.00 and a frequency ratio of 1.6667. Two other lattices, not adjusted to any permittivity, gave ratios 1.5089 and 2.9690, in agreement with √(ε_s/ε_∞) to the digits shown. This tests the macroscopic argument; point ions are not a realistic picture of bonding in a chalcogenide.

**Energies and effective charge**

The longitudinal phonon energy is

(5/3) × 10 meV = 16.7 meV,

or 4.03 THz as a frequency. The splitting is 6.7 meV. The added electric spring is stiffer than K, the spring at zero macroscopic field. Their ratio is

(ε_s − ε_∞)/ε_∞ = 64/36 = 1.78.

To find Z, first obtain K. The reduced mass is

M = 72.6 × 127.6/(72.6 + 127.6) u = 46.27 u.

With M and ω_TO converted to atomic units, K = Mω_TO² = 0.01139. The conventional cubic cell holds four primitive cells, so V = (0.60 nm)³/4 = 0.0540 nm³, or about 364 atomic units of volume. Equation (1) then gives

Z² = (ε_s − ε_∞)VK/(4π) = 64 × 364 × 0.01139/12.57 ≈ 21.1,

|Z| ≈ 4.6 elementary charges.

The sign is not determined, because only Z² enters. The formal ionic charges of Ge and Te in GeTe are +2 and −2. For these inputs the effective charge is more than twice as large. Z measures how the polarization changes when the ions move, including the accompanying shift of electrons; it is not the charge residing on an ion at rest.

**What the ratio says about polarity**

Dividing equation (3) by K gives

(ω_LO/ω_TO)² − 1 = 4πZ²/(VKε_∞).

The ratio thus combines effective charge, cell volume, lattice stiffness and electronic screening. If Z = 0 the two modes coincide, as they do in a diamond-structure crystal such as silicon. If K falls towards zero while Z, V and ε_∞ are held fixed, ω_TO tends to zero and ε_s diverges, but ω_LO stays finite because the electric spring remains. The ratio then grows without any change in the effective charge.

A modest softening already shows this. Lower the transverse energy from 10 to 9 meV, holding Z, V, M and ε_∞ fixed. The ionic part of the permittivity varies as 1/K, hence as 1/ω_TO²:

ε_s = 36 + 64 × (10/9)² = 115.0,

ω_LO/ω_TO = √(115.0/36) = 1.79.

The ratio has risen by about 7 percent of its original value at constant Z. It is therefore not a measure of bond polarity by itself. To obtain |Z| from equation (1), one needs the difference ε_s − ε_∞, V and K; here K was found from M and ω_TO.

**Comparison with real GeTe**

The lattice constant, phonon energy and ε_∞ above are rough values in the range of crystalline GeTe. The value ε_s = 100 is set by the exercise and is not a measurement. The charge |Z| ≈ 4.6 follows from that choice and is not a value for real GeTe; with the other inputs unchanged, |Z| = 10 would give ε_s ≈ 340 and a ratio of 3.1. Real GeTe clearly breaks the assumption that there are no free carriers, since the crystal is normally a degenerate p-type conductor. Take, as rough values, a hole density of 10²⁰ cm⁻³, a hole mass of 0.3 electron masses and a mobility of 50 cm²/(V s). The screened plasma energy is then ħω_p = 113 meV and the scattering energy is ħγ = 77 meV. For time dependence exp(−iωt), the holes add to the permittivity

−ε_∞ω_p²/(ω² + iγω).

At 10 meV its magnitude is about

36 × 113²/(10 × √(10² + 77²)) ≈ 590.

For the total permittivity to vanish near this energy, the lattice part must be comparably large, which happens only near its pole at ω_TO. The calculated phonon-like longitudinal mode accordingly lies at 9.95 meV instead of 16.7 meV, and the ratio falls from 5/3 to about 1. A second, plasmon-like mode appears at 107 meV. Both energies are the real parts of complex mode frequencies, since the carriers damp the modes. The imaginary parts are about 0.5 meV and 38 meV in magnitude. These are results of a long-wavelength Drude model, not observations. The model needs wavevectors far below the Thomas–Fermi screening wavevector, about 0.5 nm⁻¹ for these holes in a single parabolic valley. At larger wavevectors the screening weakens: with wavevector-dependent (Lindhard–Mermin) screening the phonon-like response lies near 10.6 meV at q = 0.16 nm⁻¹ and near 15 meV at q = 1 nm⁻¹. The ratio 5/3 describes the carrier-free lattice.

How few carriers matter can be estimated for a cleaner crystal. If scattering is neglected, about 7 × 10¹⁶ holes per cm³ raise the upper longitudinal mode by 1 percent above 16.7 meV. This estimate requires a scattering energy well below the phonon energy, which the 77 meV above does not satisfy. With 77 meV the real part of the mode rises by at most about 0.8 percent as the density grows, and then falls as the mode becomes damped and screened.

**Smaller corrections and further conditions**

Damping. Adding the same friction term MΓu̇ to both modes, with ħΓ = 2 meV, changes each real frequency to √(ω² − Γ²/4), where ω is the undamped value. The ratio becomes 1.672, about 0.3 percent above 5/3.

Anharmonicity. At ambient pressure, pure GeTe takes the rocksalt form only at high temperature. In the soft-mode description of this phase, anharmonic motion stabilizes the transverse mode. The mode frequency then depends on temperature, and K is an effective spring constant.

Anisotropy. At room temperature GeTe is rhombohedral, and relation (4) must then be applied separately to each principal axis, with the displacements of both modes along that axis. The longitudinal wave then travels along the axis and the transverse wave at right angles to it. This phase is piezoelectric, so ε_s must be the value at fixed strain; the static permittivity of a crystal free to deform is larger and does not obey relation (4). As a measure of sensitivity only, and not as an estimate of the real anisotropy: with ε_∞ held at 36, ε_s = 80 gives a ratio of 1.49 and ε_s = 120 gives 1.83.

Several polar modes. An alloy may have more than one. For undamped modes the permittivity has a pole at each transverse frequency and a zero at each longitudinal one, and it tends to ε_∞ at high frequency:

ε(ω) = ε_∞ ∏ⱼ (ω_LO,j² − ω²)/(ω_TO,j² − ω²).

Setting ω = 0 shows that the product of the frequency ratios equals √(ε_s/ε_∞). For example, let transverse modes at 10 and 14 meV contribute 40 and 24 to ε_s. The longitudinal modes then lie at 11.63 and 20.06 meV. The separate ratios are 1.163 and 1.433, and their product is again 1.667. Neither pair alone shows the ratio 5/3.

Retardation. A film 20 nm thick suggests a wavevector q = π/(20 nm), for which ħcq is about 31 eV. The neglected transverse field reduces the restoring force by the fraction ZE/(Ku) found above, which is about 64ω²/(c²q²) here. The frequency varies as the square root of the force constant, so ω_TO is lowered by half that fraction, about

½ × 64 × (0.010/31)² ≈ 3 × 10⁻⁶.

This bulk estimate leaves out the boundary conditions of the film, but it shows that retardation is negligible at such wavevectors.

Values computed for the example and the checks

```
static permittivity: 100 (no unit)
electronic permittivity: 36 (no unit)
permittivity ratio: 2.7778 (no unit)
LO/TO frequency ratio: 1.6667 (no unit)
lattice constant: 0.60 nm
primitive-cell volume: 0.0540 nm^3
atomic masses: 72.6 and 127.6 u
reduced mass: 46.27 u
TO energy: 10.00 meV = 2.418 THz
LO energy: 16.67 meV = 4.030 THz
LO minus TO energy: 6.67 meV
zero-field spring constant K: 0.01139 atomic units
added field stiffness: 0.02025 atomic units
field stiffness / K: 1.7778 (no unit)
Born charge magnitude: 4.60 e
point-ion lattice LO, TO: 16.667, 10.000 meV
point-ion lattice eps_s, eps_inf: 100.00, 36.00
point-ion lattice LO/TO: 1.6667 (no unit)
other lattice A: eps_s 9.107, eps_inf 4.000, LO/TO 1.5089, root 1.5089
other lattice B: eps_s 70.518, eps_inf 8.000, LO/TO 2.9690, root 2.9690
hole density: 1.0e+20 cm^-3
hole mass: 0.3 electron masses
hole mobility: 50 cm^2/(V s)
screened plasma energy: 113.0 meV
hole scattering energy: 77.2 meV
phonon-like longitudinal mode with holes: 9.95 meV
plasmon-like longitudinal mode: 106.8 meV
density for 1% upper-mode shift, undamped: 6.76e+16 cm^-3
phonon damping: 2.0 meV
ratio of real frequencies with damping: 1.6720 (no unit)
softened TO energy: 9.00 meV
softened case: eps_s 115.0, LO/TO 1.7874
LO/TO for eps_s 80: 1.4907
LO/TO for eps_s 120: 1.8257
two-mode TO energies: 10.0, 14.0 meV
two-mode strengths: 40, 24 (no unit)
two-mode LO energies: 11.63, 20.06 meV
two-mode ratios: 1.1630, 1.4331 (no unit)
two-mode product of ratios: 1.6667 (no unit)
film thickness: 20 nm
relative TO lowering by retardation: 3.3e-06 (no unit)
```
